# Where and when an isotropically etched sinusoidal oxide surface first sharpens: test program

```python
"""
Result under test: oxide below y = A cos(k x), etched isotropically at a uniform
rate, first becomes singular at its crests, when the etched depth d equals the
crest radius of curvature R = 1/(A k^2). At d = R the crest has infinite
curvature but a continuous tangent; a ridge of finite angle exists for d > R.
Symbols: A amplitude, k = 2 pi / period, a = A k greatest initial slope,
s = k x phase of a point on the original surface, d etched depth.
Lengths are in nm. The etched surface is computed from its definition: a solid
point survives if its distance from the original liquid is larger than d.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy import constants as const

period, A = 400.0, 40.0
k = 2 * np.pi / period
a = A * k
R = 1 / (A * k**2)


def etched_height(X, d):
    """Lower envelope of all discs of radius d centred on the old surface."""
    def g(t):
        return A * np.cos(k * (X + d * np.sin(t))) - d * np.cos(t)
    t = np.linspace(-np.pi / 2, np.pi / 2, 4001)
    v = g(t)
    inner = np.where((v[1:-1] <= v[:-2]) & (v[1:-1] <= v[2:]))[0] + 1
    best = v.min()
    for i in inner:
        res = minimize_scalar(g, bounds=(t[i - 1], t[i + 1]),
                              method="bounded", options={"xatol": 1e-12})
        best = min(best, res.fun)
    return best


def meeting_ratio(s, slope=a):
    """Depth/R at which normals from phases s and -s meet."""
    return s / np.sin(s) * np.sqrt(1 + (slope * np.sin(s))**2)


def lost_phase(d):
    """Phase of the original points that feed the ridge at depth d > R."""
    return brentq(lambda s: meeting_ratio(s) - d / R, 1e-9, np.pi - 1e-9)


def measured_curvature(X, d, step=0.05):
    """Second difference, valid where the tangent is horizontal."""
    return (etched_height(X + step, d) - 2 * etched_height(X, d)
            + etched_height(X - step, d)) / step**2


def measured_ridge_slope(d, step=1e-4):
    y0, y1, y2 = [etched_height(j * step, d) for j in range(3)]
    return -(-3 * y0 + 4 * y1 - y2) / (2 * step)


# First meeting of neighbouring normals, for shallow, example and steep relief
for steepness in (0.2, a, 2.0):
    amp = steepness / k
    spacing = period / 2000
    x = (np.arange(-1000, 1000) + 0.5) * spacing
    y = amp * np.cos(k * x)
    e = 1e-4
    slope = amp * (np.cos(k * (x + e)) - np.cos(k * (x - e))) / (2 * e)
    nx = slope / np.sqrt(1 + slope**2)
    ny = -1 / np.sqrt(1 + slope**2)
    cross = nx[:-1] * ny[1:] - ny[:-1] * nx[1:]
    with np.errstate(divide="ignore", invalid="ignore"):
        dist = (np.diff(x) * ny[1:] - np.diff(y) * nx[1:]) / cross
    dist = np.where(np.isfinite(dist) & (dist > 0), dist, np.inf)
    first = np.argmin(dist)
    crest_radius = 1 / (amp * k**2)
    assert abs(dist[first] / crest_radius - 1) < 1e-3
    assert abs(x[first]) < 4 * spacing
    phases = np.linspace(1e-3, np.pi - 1e-3, 3000)
    assert np.all(np.diff(meeting_ratio(phases, steepness)) > 0)

# Surviving part of the offset curve against the definition
worst = 0.0
for ratio in (0.6, 1.0, 1.5, 2.5):
    d = ratio * R
    start = lost_phase(d) if ratio > 1 else 0.0
    for s in np.linspace(start + 0.01, np.pi, 15):
        root = np.sqrt(1 + (a * np.sin(s))**2)
        X = s / k - d * a * np.sin(s) / root
        Y = A * np.cos(s) - d / root
        worst = max(worst, abs(etched_height(X, d) - Y))
assert worst < 1e-8

# Crest sharpens, trough rounds, relief stays constant before onset
before = []
for ratio in (0.5, 0.9):
    d = ratio * R
    r_crest = -1 / measured_curvature(0.0, d)
    r_trough = 1 / measured_curvature(period / 2, d)
    relief = etched_height(0.0, d) - etched_height(period / 2, d)
    assert abs(r_crest / (R - d) - 1) < 2e-3
    assert abs(r_trough / (R + d) - 1) < 2e-3
    assert abs(relief - 2 * A) < 1e-8
    before.append((ratio, r_crest, r_trough, relief))

# Shape of the crest exactly at onset
top = etched_height(0.0, R)
drop_small = top - etched_height(1e-3, R)
drop_large = top - etched_height(1e-2, R)
exponent = np.log10(drop_large / drop_small)
c = k**2 * (1 + 3 * a**2) / 6
coefficient = 3 / (4 * R) * c**(-1 / 3)
measured_coefficient = drop_small / 1e-3**(4 / 3)
assert abs(exponent - 4 / 3) < 0.01
assert abs(measured_coefficient / coefficient - 1) < 0.01

# Ridge after onset
after = []
for ratio in (1.05, 1.2, 1.5, 2.0):
    d = ratio * R
    s = lost_phase(d)
    height = A * np.cos(s) - R * s / np.sin(s)
    assert abs(etched_height(0.0, d) - height) < 1e-8
    flank = measured_ridge_slope(d)
    assert abs(flank / (a * np.sin(s)) - 1) < 1e-3
    relief = etched_height(0.0, d) - etched_height(period / 2, d)
    assert relief < 2 * A
    after.append((ratio, s, flank, 180 - 2 * np.degrees(np.arctan(flank)),
                  relief))
excess = 0.003
early_slope = measured_ridge_slope((1 + excess) * R)
early_law = a * np.sqrt(6 * excess / (1 + 3 * a**2))
assert abs(early_slope / early_law - 1) < 0.015  # law is leading order only
d_sharpest = np.pi / 2 * R * np.sqrt(1 + a**2)
sharpest_slope = measured_ridge_slope(d_sharpest)
assert abs(sharpest_slope / a - 1) < 1e-3
assert measured_ridge_slope(0.85 * d_sharpest) < sharpest_slope
assert measured_ridge_slope(1.15 * d_sharpest) < sharpest_slope


def evolve(cap_length, depth, points, steps):
    """Surface evolution with local rate factor exp(cap_length * curvature)."""
    dx = period / points
    h = A * np.cos(k * dx * np.arange(points))

    def curvature_and_root(h):
        up, down = np.roll(h, -1), np.roll(h, 1)
        root = np.sqrt(1 + ((up - down) / (2 * dx))**2)
        return -(up - 2 * h + down) / dx**2 / root**3, root

    def rate(h):
        curv, root = curvature_and_root(h)
        return -root * np.exp(cap_length * curv)

    dt = depth / steps
    for _ in range(steps):
        r1 = rate(h)
        r2 = rate(h + dt / 2 * r1)
        r3 = rate(h + dt / 2 * r2)
        r4 = rate(h + dt * r3)
        h = h + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
    return h, 1 / curvature_and_root(h)[0][0]


# The evolution solver without capillarity must reproduce the definition
h_plain, _ = evolve(0.0, 0.5 * R, 800, 1000)
for i in (0, 50, 130, 260, 400):
    exact = etched_height(i * period / 800, 0.5 * R)
    assert abs(h_plain[i] - exact) < 5e-3

# Neglected effects, with rough typical inputs
T = 298.0                      # K
rate_nm_min = 3.0              # nm/min, dilute HF
density = 2.2                  # g/cm3
molar_mass = 60.08             # g/mol
surface_energy = 0.6           # eV/nm2, oxide in liquid
barrier = 0.3                  # eV, activation energy of the etch rate
hf_conc = 0.3                  # mol/L
diffusivity = 1.5e-9           # m2/s, HF in water
kT = const.k * T / const.e
molecule_volume = molar_mass / density / const.N_A * 1e21   # nm3
molecule_size = molecule_volume**(1 / 3)
cap_length = surface_energy * molecule_volume / kT
h_coarse, radius_coarse = evolve(cap_length, R, 800, 1500)
h_cap, radius_cap = evolve(cap_length, R, 1600, 5000)
assert abs(radius_coarse / radius_cap - 1) < 0.02
relief_cap = h_cap[0] - h_cap[800]
assert radius_cap > 0 and relief_cap < 2 * A
oxide_flux = density * 1e6 / molar_mass * rate_nm_min * 1e-9 / 60
hf_flux = 6 * oxide_flux       # six HF consumed per SiO2
depletion = hf_flux * 2 * A * 1e-9 / diffusivity / (hf_conc * 1e3)
rate_per_K = barrier / (kT * T)
onset_time = R / rate_nm_min

print(f"period: {period:.0f} nm")
print(f"amplitude A: {A:.0f} nm")
print(f"initial peak-to-valley height: {2 * A:.0f} nm")
print(f"wave number k: {k:.6f} 1/nm")
print(f"greatest initial slope a: {a:.4f} (no unit)")
print(f"onset depth R: {R:.2f} nm = {10 * R:.1f} angstrom")
print(f"etch rate (rough): {rate_nm_min:.1f} nm/min")
print(f"onset time: {onset_time:.1f} min")
print(f"oxide needed below mean plane at onset: {A + R:.1f} nm")
print(f"largest offset-curve error: {worst:.1e} nm")
print("before onset: d/R, crest radius, trough radius, relief (nm)")
for row in before:
    print("  %.2f  %.2f  %.2f  %.2f" % row)
print(f"crest exponent at onset, measured: {exponent:.4f} (no unit)")
print(f"crest coefficient, formula: {coefficient:.4f} nm^(-1/3)")
print(f"crest coefficient, measured: {measured_coefficient:.4f} nm^(-1/3)")
print("after onset: d/R, phase (rad), slope, angle (deg), relief (nm)")
for row in after:
    print("  %.2f  %.4f  %.4f  %.1f  %.2f" % row)
print(f"early ridge test, d/R - 1: {excess:.3f} (no unit)")
print(f"early ridge slope, measured: {early_slope:.5f} (no unit)")
print(f"early ridge slope, law: {early_law:.5f} (no unit)")
print(f"depth of sharpest ridge: {d_sharpest:.1f} nm")
print(f"sharpest ridge slope, measured: {sharpest_slope:.4f} (no unit)")
print(f"sharpest ridge angle: "
      f"{180 - 2 * np.degrees(np.arctan(sharpest_slope)):.1f} deg")
print("neglected effects (rough inputs)")
print(f"temperature: {T:.0f} K, kT: {kT:.5f} eV")
print(f"oxide density: {density:.1f} g/cm3")
print(f"surface energy: {surface_energy:.1f} eV/nm2")
print(f"volume per SiO2 unit: {molecule_volume:.4f} nm3")
print(f"size of SiO2 unit: {molecule_size:.2f} nm")
print(f"capillary length: {cap_length:.2f} nm")
print(f"crest radius at d = R with capillarity: {radius_cap:.1f} nm")
print(f"relief at d = R with capillarity: {relief_cap:.1f} nm")
print(f"HF concentration: {hf_conc:.1f} mol/L")
print(f"HF diffusivity: {diffusivity:.1e} m2/s")
print(f"HF depletion across relief: {depletion:.1e} of bulk value")
print(f"activation energy: {barrier:.1f} eV")
print(f"rate change per kelvin: {100 * rate_per_K:.1f} percent")
print(f"onset time shift per kelvin: {onset_time * rate_per_K:.1f} min")
print("done: every assertion held")
```

Output:

```
period: 400 nm
amplitude A: 40 nm
initial peak-to-valley height: 80 nm
wave number k: 0.015708 1/nm
greatest initial slope a: 0.6283 (no unit)
onset depth R: 101.32 nm = 1013.2 angstrom
etch rate (rough): 3.0 nm/min
onset time: 33.8 min
oxide needed below mean plane at onset: 141.3 nm
largest offset-curve error: 5.7e-14 nm
before onset: d/R, crest radius, trough radius, relief (nm)
  0.50  50.66  151.98  80.00
  0.90  10.13  192.51  80.00
crest exponent at onset, measured: 1.3333 (no unit)
crest coefficient, formula: 0.1653 nm^(-1/3)
crest coefficient, measured: 0.1653 nm^(-1/3)
after onset: d/R, phase (rad), slope, angle (deg), relief (nm)
  1.05  0.3728  0.2288  154.2  79.93
  1.20  0.7559  0.4310  133.4  79.03
  1.50  1.2098  0.5878  119.1  75.09
  2.00  1.6855  0.6242  116.1  66.16
early ridge test, d/R - 1: 0.003 (no unit)
early ridge slope, measured: 0.05698 (no unit)
early ridge slope, law: 0.05704 (no unit)
depth of sharpest ridge: 188.0 nm
sharpest ridge slope, measured: 0.6283 (no unit)
sharpest ridge angle: 115.7 deg
neglected effects (rough inputs)
temperature: 298 K, kT: 0.02568 eV
oxide density: 2.2 g/cm3
surface energy: 0.6 eV/nm2
volume per SiO2 unit: 0.0453 nm3
size of SiO2 unit: 0.36 nm
capillary length: 1.06 nm
crest radius at d = R with capillarity: 20.5 nm
relief at d = R with capillarity: 76.9 nm
HF concentration: 0.3 mol/L
HF diffusivity: 1.5e-09 m2/s
HF depletion across relief: 2.0e-06 of bulk value
activation energy: 0.3 eV
rate change per kelvin: 3.9 percent
onset time shift per kelvin: 1.3 min
done: every assertion held
```
